# Why Photocarrier Sweep-Out Time Levels Off at Large Reverse Bias: verification in Python

```python
"""
RESULT UNDER TEST
A carrier crossing a fully depleted layer of fixed width W under total voltage V
in a uniform field needs t = [ (W^2/(mu V))^b + (W/vs)^b ]^(1/b), which cannot fall below W/vs.
mu: low-field mobility, vs: limiting drift speed, b: exponent of the mobility law
mu_eff = mu / (1 + (mu E/vs)^b)^(1/b), E: field.
The origin of vs is tested by Monte Carlo for carriers that emit and absorb
phonons of energy hw, at a total rate that approaches speed/(mean free path l)
when the carrier energy is well above hw: the large-field prediction is
vs = sqrt(8 hw / (3 pi m (2N+1))), N: phonon occupation, m: carrier mass.
Device lengths are in cm, fields in V/cm, times in s unless a name says otherwise.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq

q, kB = const.e, const.k

# ---------- microscopic origin of the limiting speed ----------
phonon_eV, mass_ratio, T = 0.063, 0.26, 300.0      # rough values for silicon electrons


def two_n_plus_one(temperature):
    return 1 / np.tanh(phonon_eV * q / (2 * kB * temperature))


spread = two_n_plus_one(T)
N = (spread - 1) / 2


def hot_temperature(force):
    """kTe/hw for force = qEl/hw."""
    return spread / 2 + force**2 * spread / 3


def predicted_speed(force):
    """Drift speed in units sqrt(hw/m)."""
    return force / 3 * np.sqrt(8 / (np.pi * hot_temperature(force)))


def monte_carlo(force, rate_follows_speed, warmup, kept, particles=4000, seed=1):
    """Units hw = m = l = 1. Returns drift speed, mean energy, net phonon power."""
    rng = np.random.default_rng(seed)
    # constant trial rate; real rates stay below it up to energy 15 kTe
    trial = np.sqrt(30 * hot_temperature(force)) if rate_follows_speed else 1.0
    vz = np.zeros(particles)
    vperp2 = np.full(particles, 2.0)
    sum_v = sum_e = sum_loss = 0.0
    for step in range(warmup + kept):
        vz = vz + force * rng.exponential(1 / trial, particles)
        energy = 0.5 * (vz**2 + vperp2)
        pick = rng.random(particles) * trial
        if rate_follows_speed:
            c = np.sqrt(2) / spread
            emit = c * (N + 1) * np.sqrt(np.maximum(energy - 1, 0))
            absorb = c * N * np.sqrt(energy + 1)
            hit = pick < emit + absorb
        else:
            emit = (N + 1) / spread * (energy > 1)
            absorb = N / spread
            hit = np.ones(particles, bool)     # remaining events are elastic
        emitted = pick < emit
        absorbed = (~emitted) & (pick < emit + absorb)
        change = absorbed.astype(float) - emitted
        if step >= warmup:
            sum_v += vz.mean()
            sum_e += energy.mean()
            sum_loss -= change.mean()
        speed2 = 2 * (energy + change)
        cosine = 2 * rng.random(particles) - 1
        vz = np.where(hit, np.sqrt(speed2) * cosine, vz)
        vperp2 = np.where(hit, speed2 * (1 - cosine**2), vperp2)
    return sum_v / kept, sum_e / kept, sum_loss / kept * trial


forces = (6.0, 12.0)
mc = [monte_carlo(f, True, 2000, 4000) for f in forces]
control = [monte_carlo(f, False, 50, 250) for f in forces]
# tolerances: higher-order anisotropy, neglected in the prediction, shrinks with force; noise below 1 %
for f, (v, e, loss), tol in zip(forces, mc, (0.08, 0.04)):
    assert abs(v / predicted_speed(f) - 1) < tol
    assert abs(e / (1.5 * hot_temperature(f)) - 1) < 1.5 * tol
    assert abs(loss / (f * v) - 1) < 0.03
assert abs(mc[1][0] / mc[0][0] - 1) < 0.08
assert abs(control[1][0] / control[0][0] - 2) < 0.2
limit_reduced = np.sqrt(8 / (3 * np.pi * spread))
speed_unit = 100 * np.sqrt(phonon_eV * q / (mass_ratio * const.m_e))
vs_model = limit_reduced * speed_unit

# ---------- device: rough silicon values at 300 K ----------
W, V_built_in = 1.0e-4, 0.9
hole = dict(mu=450.0, vs=8.0e6, b=1.2)
electron = dict(mu=1400.0, vs=1.05e7, b=1.1)


def drift_speed(E, p):
    mobility = p["mu"] / (1 + (p["mu"] * E / p["vs"])**p["b"])**(1 / p["b"])
    return mobility * E


def crossing_by_integral(field, width, p):
    """Integral of dx/v in the scaled coordinate x/width."""
    return width * quad(lambda u: 1 / drift_speed(field(u), p), 0, 1,
                        epsabs=0, epsrel=1e-10, limit=200)[0]


def uniform_integral(V, width, p):
    return crossing_by_integral(lambda u: V / width, width, p)


def crossing_formula(V, width, p):
    b = p["b"]
    return ((width**2 / (p["mu"] * V))**b + (width / p["vs"])**b)**(1 / b)


def corner_voltage(p):
    return W * p["vs"] / p["mu"]


def bias_return(V, p):
    return 1 / (1 + (V / corner_voltage(p))**p["b"])


biases = (0, 1, 2, 5, 10, 20)
for p in (hole, electron):
    floor = W / p["vs"]
    for bias in biases:
        V = bias + V_built_in
        assert abs(uniform_integral(V, W, p) / crossing_formula(V, W, p) - 1) < 1e-9
        d = 1e-3
        slope = -np.log(uniform_integral(V * np.exp(d), W, p)
                        / uniform_integral(V * np.exp(-d), W, p)) / (2 * d)
        assert abs(slope - bias_return(V, p)) < 1e-6
        for depth in (0.3, 0.9):
            for waves in (1, 2):
                uneven = crossing_by_integral(
                    lambda u: V / W * (1 + depth * np.cos(2 * np.pi * waves * u)), W, p)
                assert uneven > uniform_integral(V, W, p) > floor
    V_far = 1e4 * corner_voltage(p)             # mathematical limit only
    excess = uniform_integral(V_far, W, p) / floor - 1
    assert abs(excess / ((corner_voltage(p) / V_far)**p["b"] / p["b"]) - 1) < 1e-3

floor_h = W / hole["vs"]
V_ten = corner_voltage(hole) / (1.1**hole["b"] - 1)**(1 / hole["b"])
V_ten_root = brentq(lambda V: uniform_integral(V, W, hole) - 1.1 * floor_h, 0.5, 100)
assert abs(V_ten / V_ten_root - 1) < 1e-8

# ---------- sizes of neglected effects ----------
eps = 11.7 * const.epsilon_0 / 100              # F/cm
V10, V20 = 10 + V_built_in, 20 + V_built_in
E10, E20 = V10 / W, V20 / W
t10 = crossing_formula(V10, W, hole)


def ionizations_per_electron(E):
    return 7.0e5 * np.exp(-1.23e6 / E) * W      # rough silicon ionization law


fixed_charge = 1e15                             # cm^-3
swing = q * fixed_charge * W / eps


def tilted_time(V):
    assert V / W > swing / 2                    # layer stays fully depleted
    return crossing_by_integral(lambda u: V / W + swing * (u - 0.5), W, hole)


tilt0 = tilted_time(V_built_in) / crossing_formula(V_built_in, W, hole) - 1
tilt10 = tilted_time(V10) / t10 - 1
assert tilt0 > tilt10 > 0


def mean_dwell(D, v, n=1999):
    """Mean exit time, uniform start, absorbing ends: D T'' + v T' = -1."""
    h = W / (n + 1)
    bands = np.zeros((3, n))
    bands[0, 1:] = D / h**2 + v / (2 * h)
    bands[1] = -2 * D / h**2
    bands[2, :-1] = D / h**2 - v / (2 * h)
    return solve_banded((1, 1), bands, -np.ones(n)).sum() / (n + 1)


D_hole = kB * T / q * hole["mu"]
v10 = drift_speed(E10, hole)
assert abs(mean_dwell(D_hole / 20, v10) / (W / (2 * v10)) - 1) < 0.01
dwell10 = mean_dwell(D_hole, v10)
arrival_spread = np.sqrt(2 * D_hole * t10) / v10
contact_doping = 1e18
creep = eps * E20 / (q * contact_doping)
warm = 350.0
warm_rise = np.sqrt(two_n_plus_one(warm) / spread) - 1
relaxation, lifetime = 0.3e-12, 1e-9            # rough values
height, length, load = 220e-7, 0.1, 50.0
RC = load * eps * height * length / W
tunnel_field = 2.0e7                            # rough tunnelling exponent scale

# ---------- output ----------
ps = 1e12
print(f"Phonon energy {1e3*phonon_eV:.0f} meV, mass {mass_ratio} m_e, T {T:.0f} K, N = {N:.4f}")
print(f"Model limiting speed: {limit_reduced:.3f} sqrt(hw/m) = {vs_model:.2e} cm/s")
for f, (v, e, loss), ctl in zip(forces, mc, control):
    print(f"qEl/hw = {f:.0f}: MC speed {v:.3f}, formula {predicted_speed(f):.3f} sqrt(hw/m)")
    print(f"   mean energy MC {e:.1f}, formula {1.5*hot_temperature(f):.1f} hw;"
          f" phonon/field power {loss/(f*v):.3f}")
    print(f"   control, constant collision rate: speed {ctl[0]:.2f} sqrt(hw/m)")
print(f"Width W = {W*1e7:.0f} nm, built-in voltage {V_built_in} V")
for name, p in (("Hole", hole), ("Electron", electron)):
    print(f"{name}: mu {p['mu']:.0f} cm2/Vs, vs {p['vs']:.2e} cm/s, b {p['b']}")
    print(f"   floor W/vs {W/p['vs']*ps:.2f} ps, corner voltage {corner_voltage(p):.2f} V")
print("Columns: reverse bias V | field kV/cm | hole time ps | electron time ps |"
      " constant-mobility hole time ps | hole return on bias")
for bias in biases:
    V = bias + V_built_in
    print(f"{bias:3d} | {V/W/1e3:6.1f} | {crossing_formula(V, W, hole)*ps:6.2f} | "
          f"{crossing_formula(V, W, electron)*ps:6.2f} | "
          f"{W**2/(hole['mu']*V)*ps:6.2f} | {bias_return(V, hole):.3f}")
print(f"Hole time drop from 10 to 20 V: {100*(1-crossing_formula(V20, W, hole)/t10):.1f} %")
print(f"Field work per pair at 10 and 20 V bias: {V10:.1f} and {V20:.1f} eV")
print(f"Total voltage for 10 % above floor: {V_ten:.2f} V; reverse bias {V_ten-V_built_in:.2f} V")
print(f"Half width {W/2*1e7:.0f} nm at 10 V bias: hole time "
      f"{crossing_formula(V10, W/2, hole)*ps:.2f} ps, floor {floor_h/2*ps:.2f} ps,"
      f" field {V10/(W/2)/1e3:.0f} kV/cm")
print("Sizes of neglected effects (rough inputs):")
print(f"Ionizations per electron crossing: 10 V {ionizations_per_electron(E10):.1e},"
      f" 20 V {ionizations_per_electron(E20):.2f}")
print(f"Tunnelling exponent at 20 V: {tunnel_field/E20:.0f}"
      f" (field scale {tunnel_field/1e6:.0f} MV/cm)")
print(f"Fixed charge {fixed_charge:.0e} cm^-3: field swing {swing/1e3:.1f} kV/cm")
print(f"   hole time longer by {100*tilt0:.1f} % at 0 V, {100*tilt10:.2f} % at 10 V")
print(f"Diffusion (low-field D {D_hole:.1f} cm2/s), 10 V: mean dwell {dwell10*ps:.2f} ps,"
      f" drift only {W/(2*v10)*ps:.2f} ps")
print(f"   rms arrival spread {arrival_spread*ps:.2f} ps")
print(f"Depletion creep at 20 V, contacts {contact_doping:.0e} cm^-3: {creep*1e7:.1f} nm per side")
print(f"Model rise of floor at {warm:.0f} K: {100*warm_rise:.1f} %")
print(f"Energy relaxation {relaxation*ps:.1f} ps / hole time at 10 V: {100*relaxation/t10:.1f} %")
print(f"Hole time at 10 V / lifetime {lifetime*1e9:.0f} ns: {100*t10/lifetime:.1f} %")
print(f"RC: {load:.0f} ohm, height {height*1e7:.0f} nm, length {length*10:.0f} mm,"
      f" no fringing: {RC*ps:.2f} ps")
print("success")
```

Running it gives:

```
Phonon energy 63 meV, mass 0.26 m_e, T 300 K, N = 0.0958
Model limiting speed: 0.844 sqrt(hw/m) = 1.74e+07 cm/s
qEl/hw = 6: MC speed 0.832, formula 0.827 sqrt(hw/m)
   mean energy MC 22.9, formula 22.3 hw; phonon/field power 1.002
   control, constant collision rate: speed 5.90 sqrt(hw/m)
qEl/hw = 12: MC speed 0.842, formula 0.840 sqrt(hw/m)
   mean energy MC 86.8, formula 86.7 hw; phonon/field power 0.997
   control, constant collision rate: speed 11.80 sqrt(hw/m)
Width W = 1000 nm, built-in voltage 0.9 V
Hole: mu 450 cm2/Vs, vs 8.00e+06 cm/s, b 1.2
   floor W/vs 12.50 ps, corner voltage 1.78 V
Electron: mu 1400 cm2/Vs, vs 1.05e+07 cm/s, b 1.1
   floor W/vs 9.52 ps, corner voltage 0.75 V
Columns: reverse bias V | field kV/cm | hole time ps | electron time ps | constant-mobility hole time ps | hole return on bias
  0 |    9.0 |  33.49 |  16.40 |  24.69 | 0.694
  1 |   19.0 |  21.56 |  12.59 |  11.70 | 0.480
  2 |   29.0 |  18.07 |  11.46 |   7.66 | 0.357
  5 |   59.0 |  14.92 |  10.42 |   3.77 | 0.192
 10 |  109.0 |  13.67 |   9.98 |   2.04 | 0.102
 20 |  209.0 |  13.04 |   9.75 |   1.06 | 0.049
Hole time drop from 10 to 20 V: 4.6 %
Field work per pair at 10 and 20 V bias: 10.9 and 20.9 eV
Total voltage for 10 % above floor: 10.32 V; reverse bias 9.42 V
Half width 500 nm at 10 V bias: hole time 6.51 ps, floor 6.25 ps, field 218 kV/cm
Sizes of neglected effects (rough inputs):
Ionizations per electron crossing: 10 V 8.8e-04, 20 V 0.19
Tunnelling exponent at 20 V: 96 (field scale 20 MV/cm)
Fixed charge 1e+15 cm^-3: field swing 15.5 kV/cm
   hole time longer by 36.3 % at 0 V, 0.02 % at 10 V
Diffusion (low-field D 11.6 cm2/s), 10 V: mean dwell 6.62 ps, drift only 6.84 ps
   rms arrival spread 2.44 ps
Depletion creep at 20 V, contacts 1e+18 cm^-3: 13.5 nm per side
Model rise of floor at 350 K: 3.8 %
Energy relaxation 0.3 ps / hole time at 10 V: 2.2 %
Hole time at 10 V / lifetime 1 ns: 1.4 %
RC: 50 ohm, height 220 nm, length 1 mm, no fringing: 1.14 ps
success
```
